# Why pinned metal contacts to n-type InAs are ohmic without heavy doping

## Definitions and conventions

The metal fills $x<0$ and the n-type semiconductor fills $x>0$. Energies are measured from the equilibrium Fermi level $E_F=0$. The conduction-band edge is $E_c(x)$, and

$$u(x)=E_F-E_c(x)$$

is the height of the Fermi level above that edge. Its interface value is $u_0=u(0)$, and its value deep in the semiconductor is $u_b$. The barrier is $\Phi_B=E_c(0)-E_F=-u_0$; a negative value means that the edge at the interface lies below the Fermi level.

The donors have uniform density $N_d$ and are all ionized. The electron density $n(u)$ rises with $u$, and bulk neutrality requires $n(u_b)=N_d$. Accumulation means $n>N_d$ near the metal, depletion $n<N_d$. The elementary charge is $e>0$, the permittivity of the semiconductor is $\varepsilon$, and $m$ is the electron mass in its conduction band.

A contact is called ohmic here if, at the currents of interest, its voltage drop is proportional to current in both directions and small compared with $k_BT/e$.

## What sets the Fermi level at the interface

Without interface charge, the vacuum levels of metal and semiconductor line up and $\Phi_B=\Phi_M-\chi$, where $\Phi_M$ is the metal's work function and $\chi$ the electron affinity. A metal with a large work function would then give a barrier.

Now let there be interface states of constant density $D$ per area and energy, separated from the metal by a thin layer of width $\delta$ and permittivity $\varepsilon_i$. They are neutral when filled up to an energy $\Delta_0$ above $E_c(0)$, the charge neutrality level. For InAs this level lies above the conduction edge, $\Delta_0>0$. That is a material property taken as input here, not derived.

The states are filled up to $E_F$, which lies $-\Phi_B$ above the edge. The surplus of electrons per area is $D(-\Phi_B-\Delta_0)$, so the interface charge is

$$Q_{is}=eD(\Phi_B+\Delta_0).$$

The semiconductor layer carries $Q_{sc}=-eN_s$, where $N_s$ is its excess of electrons per area. Neutrality gives the metal the charge $Q_m=-Q_{is}-Q_{sc}$. The field in the thin layer is $Q_m/\varepsilon_i$, pointing towards the semiconductor. An electron's energy rises along the field, so the edge is raised by $e\delta Q_m/\varepsilon_i$:

$$\Phi_B=\Phi_M-\chi-a(\Phi_B+\Delta_0)+\frac{e^2\delta N_s}{\varepsilon_i},\qquad a=\frac{e^2D\delta}{\varepsilon_i}.$$

Collecting $\Phi_B$ on the left and dividing by $1+a$, with $S=1/(1+a)$ and $a/(1+a)=1-S$, gives

$$\Phi_B=S(\Phi_M-\chi)-(1-S)\Delta_0+S\,\frac{e^2\delta N_s}{\varepsilon_i}.$$

For many states $S$ is small. The metal then hardly matters, and $\Phi_B$ approaches $-\Delta_0$. If the small last term is dropped, the barrier is negative for

$$\Phi_M<\chi+\Delta_0\,\frac{1-S}{S}.$$

Take $\chi=4.9$ eV, $\Delta_0=0.15$ eV, $D=3\times10^{14}$ cm$^{-2}$eV$^{-1}$, $\delta=0.3$ nm and $\varepsilon_i=2\varepsilon_0$. Then $a=8.14$, $S=0.109$, and the limit is $4.9+0.15\times8.14=6.12$ eV. The work functions of common metals lie below this, roughly between 4 and 5.7 eV for most. The full charge balance, with the parabolic band used below, gives the following values; a nonparabolic band shifts them by at most about 0.002 eV:

| $\Phi_M$ (eV) | $\Phi_B$ with states (eV) | $\Phi_M-\chi$ (eV) |
|---|---|---|
| 4.1 | −0.216 | −0.80 |
| 4.6 | −0.163 | −0.30 |
| 5.1 | −0.110 | +0.20 |
| 5.6 | −0.056 | +0.70 |

The first two metals would have no barrier even without the states. Pinning changes the answer for the last two. The ideal value of 0.70 eV exceeds the gap of 0.35 eV, so a simple depletion picture would not apply there.

For $\Phi_M=5.1$ eV the first two terms give $0.109\times0.20-0.891\times0.15=-0.112$ eV. The electron layer adds 0.002 eV.

## Why the layer accumulates

Since $E_c=-e\phi+\text{const}$, where $\phi$ is the electrostatic potential, $u=e\phi+\text{const}$. Poisson's equation $\phi''=-\rho/\varepsilon$ with $\rho=e(N_d-n)$ becomes

$$u''=\frac{e^2}{\varepsilon}\,[\,n(u)-N_d\,].$$

Holes are left out; their number is examined below.

Let $w=u-u_b$, with $w(0)>0$ and $w\to0$ in the bulk. Suppose $w$ became negative somewhere. It would then have a negative minimum at some interior point, where $w''\ge0$. But $w<0$ means $n<N_d$, and the equation gives $w''<0$, a contradiction. Nor can $w$ touch zero from above: there $w=w'=0$, and the solution with those values is $w=0$ everywhere, contrary to $w(0)>0$. Hence $w>0$ and $n>N_d$ at every finite $x$.

It follows that $w''>0$, so $w'$ increases with $x$. Since $w'$ tends to zero in the bulk, $w'<0$ before that. The edge $E_c=-u$ therefore rises steadily from the interface to its bulk value, and the highest edge an electron meets is the bulk edge. With $w(0)<0$ all signs reverse: the layer is depleted and the highest edge is at the interface.

The criterion for accumulation is thus $u_0>u_b$. Pinning above the band edge, $u_0>0$, ensures this when the bulk Fermi level lies below the edge, as it does at light doping. At heavy doping $u_b$ can exceed $u_0$, a case taken up below.

## How much charge accumulates

Multiply Poisson's equation by $u'$. The left side is $(u'^2/2)'$. Integrating from the interface to the bulk, where $u'=0$, gives

$$-\tfrac12u'(0)^2=\frac{e^2}{\varepsilon}\int_{u_0}^{u_b}(n-N_d)\,du,$$

or

$$u'(0)^2=\frac{2e^2}{\varepsilon}\int_{u_b}^{u_0}(n-N_d)\,du.$$

Integrating Poisson's equation once over $x$ gives the sheet density:

$$N_s=\int_0^\infty(n-N_d)\,dx=\frac{\varepsilon}{e^2}\,|u'(0)|.$$

If $u_0\gg k_BT$ and $n(u_0)\gg N_d$, then $n\approx n_0(u/u_0)^{3/2}$ for a parabolic band, with $n_0=(2mu_0/\hbar^2)^{3/2}/3\pi^2$. The integral is $\tfrac25n_0u_0$, and

$$N_s\approx\sqrt{\frac{4\varepsilon n_0u_0}{5e^2}}.$$

The example uses rough values for InAs: $m=0.023\,m_0$, with $m_0$ the free-electron mass, and $\varepsilon=15\,\varepsilon_0$. The temperature is 300 K, so $k_BT=25.85$ meV, and the doping is light, $N_d=2\times10^{16}$ cm$^{-3}$. This gives $u_b=-0.036$ eV. The metal with $\Phi_M=5.1$ eV gives $u_0=0.110$ eV. The band bends down by 0.146 eV, and the density at the interface is $6.2\times10^{17}$ cm$^{-3}$, about thirty times the doping.

The interface field is 0.0854 MV/cm, or $8.54\times10^6$ V/m, so

$$N_s=\frac{15\times8.854\times10^{-12}\times8.54\times10^6}{1.602\times10^{-19}}\ \text{m}^{-2}=7.1\times10^{11}\ \text{cm}^{-2}.$$

A direct finite-difference solution of Poisson's equation gives the same value. The degenerate estimate, with $n_0=5.7\times10^{17}$ cm$^{-3}$, gives $6.5\times10^{11}$ cm$^{-2}$, 9% below the full integral. Half of the excess lies within 9 nm of the metal.

For comparison, keep the semiconductor and doping fixed and set the interface at the ideal barrier of $+0.20$ eV. The bending is now upward by $V=u_b-u_0=0.164$ eV. With $n\approx N_de^{(u-u_b)/k_BT}$ and $V\gg k_BT$,

$$u'(0)^2\approx\frac{2e^2N_d}{\varepsilon}(V-k_BT),\qquad W\approx\sqrt{\frac{2\varepsilon V}{e^2N_d}}=117\ \text{nm}.$$

The first formula follows from the same integral, in which the remaining electrons contribute $N_dk_BT$. The second takes a fully depleted layer of width $W$: there $u''=-e^2N_d/\varepsilon$, with $u'=0$ at its far end, so $V=e^2N_dW^2/2\varepsilon$.

| $x$ (nm) | $E_c-E_F$, pinned (eV) | $E_c-E_F$, barrier (eV) |
|---|---|---|
| 0 | −0.110 | +0.200 |
| 10 | −0.050 | +0.175 |
| 20 | −0.020 | +0.153 |
| 50 | +0.017 | +0.101 |
| 100 | +0.032 | +0.055 |

## From band shape to resistance

Let electrons cross the layer without scattering, and let each one pass if its energy of motion along $x$, $E_x$ (band edge included), exceeds the highest edge $E_{max}$. A small voltage shifts the Fermi level on one side, and the conductance per area is

$$G=e^2\int\frac{2\,d^3k}{(2\pi)^3}\,v_x\left(-\frac{\partial f}{\partial E}\right),$$

taken over electrons that move towards the metal and pass. Here $f$ is the Fermi function. Use $v_x\,dk_x=dE_x/\hbar$ and, for the transverse motion, $d^2k_t=(2\pi m/\hbar^2)\,dE_t$. The transverse integral of $-\partial f/\partial E$ is $f(E_x)$, so

$$G=\frac{e^2m}{2\pi^2\hbar^3}\int_{E_{max}}^\infty f(E_x)\,dE_x=\frac{eA^*T}{k_B}\ln\!\left(1+e^{-E_{max}/k_BT}\right),$$

with the Richardson constant $A^*=emk_B^2/2\pi^2\hbar^3=2.76$ A cm$^{-2}$K$^{-2}$. The prefactor is $2.76\times300^2/0.02585=9.61\times10^6$ S/cm².

For the accumulated contact $E_{max}=-u_b=0.036$ eV. The logarithm is 0.221, and

$$\rho_c=\frac1G=\frac{1}{9.61\times10^6\times0.221}=4.7\times10^{-7}\ \Omega\,\text{cm}^2.$$

For the barrier $E_{max}=0.20$ eV. The logarithm is $4.36\times10^{-4}$, and $\rho_c=2.4\times10^{-4}\ \Omega\,$cm², about 500 times larger. A direct sum over wavevectors agrees with both values. The resistance left in the accumulated case comes from the limited number of electrons arriving from the lightly doped bulk.

This value treats the bulk as a reservoir in equilibrium right at the edge of the layer. In a bulk that scatters electrons, part of the same resistance is already counted as bulk resistance. For isotropic scattering and a flat band, the extra resistance due to a fully open contact is only about half the ballistic value, here roughly $2.5\times10^{-7}\ \Omega\,$cm². With the band bent into accumulation it is smaller still, about $1\times10^{-7}\ \Omega\,$cm² for a mean free path of about 0.2 µm, because the accumulated layer conducts better than the bulk it replaces. The figures below keep the ballistic definition.

At 1000 A/cm² the accumulated contact drops 0.47 mV, far below $k_BT/e=25.85$ mV. Its response is therefore linear in both directions. With a rough mobility of $2\times10^4$ cm²/Vs, its resistance equals that of 0.30 µm of the semiconductor, against 153 µm for the barrier.

The two contacts also differ in the current they can supply. Integrating $f$ itself instead of its derivative gives the one-way equilibrium current. For the barrier it is 109 A/cm². This is the most the metal can send over a barrier of fixed height, so 1000 A/cm² cannot flow in that direction in this model. The corresponding current for accumulation is $5.8\times10^4$ A/cm². It limits the electrons leaving the semiconductor, so even this contact would become nonlinear at currents approaching that value.

## What heavy doping changes

Keep $u_0=0.110$ eV and raise the doping. Accumulation ends when $u_b=u_0$, at $N_d=n(u_0)=6.2\times10^{17}$ cm$^{-3}$ for the parabolic band (about $1.0\times10^{18}$ cm$^{-3}$ with the nonparabolic band described below). Above this the layer is partly depleted, and the highest edge is the one at the interface. But $u$ lies between $u_0$ and $u_b$, both positive, so the edge is below the Fermi level everywhere. An electron at the Fermi level that moves straight towards the metal still meets no barrier; only one with more than 0.110 eV in transverse motion is turned back. With $E_{max}=-0.1096$ eV the logarithm is 4.25, and the ballistic resistance falls to about $2.4\times10^{-8}\ \Omega\,$cm². This is a classical value for a parabolic band; at a doping of $2\times10^{18}$ cm$^{-3}$, tunnelling lowers it to about $1.8\times10^{-8}\ \Omega\,$cm². With the nonparabolic band the classical value is already about $1.8\times10^{-8}\ \Omega\,$cm², and tunnelling lowers it to roughly $1.6\times10^{-8}\ \Omega\,$cm².

Heavy doping has a different task at a true barrier: it makes the barrier thin enough to tunnel through. A one-dimensional wave calculation, with a free-electron metal whose band bottom lies 7 eV below $E_F$, shows the size of this effect. With the barrier fixed at 0.20 eV, the resistance falls from $1.4\times10^{-4}$ to $3.1\times10^{-7}\ \Omega\,$cm² as the doping rises from $2\times10^{16}$ to $2\times10^{18}$ cm$^{-3}$. The pinned contact reaches a similar value at the lower doping, because it has no barrier to thin.

## The neglected effects and the real contact

At light doping the wave calculation leaves the accumulated contact at $4.7\times10^{-7}\ \Omega\,$cm², so reflection is negligible in this example. The chosen metal helps: its electrons at the Fermi level move at about $1.6\times10^6$ m/s, close to the speed of the semiconductor electrons at the interface. This close match belongs to the parabolic band. With the nonparabolic band described below, the semiconductor electrons at the interface move at about $1.0\times10^6$ m/s, and an abrupt step would reflect a few percent of them, depending on how the waves are matched there. A larger mismatch would cause more reflection. For the barrier it gives $1.4\times10^{-4}$ instead of $2.4\times10^{-4}\ \Omega\,$cm². Reflection can only raise the resistance, so the reduction comes from tunnelling below the top. The ratio of the two contacts becomes about 300 (about 250 with the nonparabolic band).

An electron near the metal is also attracted by its image charge. Its energy $-e^2/16\pi\varepsilon x-eFx$, in a field of magnitude $F$, has a maximum that lies $\sqrt{e^3F/4\pi\varepsilon}$ below the original barrier. This is 16 meV here and raises the barrier current by a factor of 1.8. If this factor simply multiplied the tunnelling correction, the ratio would be about 160, still large.

Holes are negligible in the accumulated layer, with $1.3\times10^{11}$ cm$^{-3}$ at the interface. At the barrier they reach $2\times10^{16}$ cm$^{-3}$, equal to the doping. Including them raises the field at the interface by about 9%, so the depletion field above is only approximate. The barrier height, which sets the classical current, was held fixed.

The conduction band of InAs is not parabolic. With the band relation $E(1+\alpha E)=\hbar^2k^2/2m$, $\alpha=(1-m/m_0)^2/E_g$, gap $E_g=0.35$ eV and $u_0$ unchanged, $N_s$ rises by 24% to $8.75\times10^{11}$ cm$^{-2}$, and the contact resistance rises by 12%. The wave nature of the electrons also changes the charge. In the fixed potential, states above the band edge at the interface hold an excess of $6.0\times10^{11}$ cm$^{-2}$ within 200 nm. Metal states at lower energies also have tails in the semiconductor. These are not counted here, and in a one-band model they could outweigh the reduction. The potential was not recalculated from the new density either, so this figure is not a refined result.

In the lightly doped accumulated contact, tunnelling between the bands is not an issue in equilibrium. The bulk valence edge lies at $0.036-0.35=-0.314$ eV, below the lowest conduction edge at $-0.110$ eV, so valence electrons have no conduction states at their own energy to tunnel into. The heavily doped 0.20 eV barrier is different: its valence edge at the interface, at $-0.15$ eV, lies above the bulk conduction edge, though only by about 0.01 eV with the nonparabolic band. States at these energies are almost full on both sides, so little current is expected from this overlap. The one-band resistance given for that case is still only an estimate, because it leaves out the valence band and the image force.

The mass, gap, permittivity, affinity and neutrality level are rough typical values for InAs; the interface-state density and the thin layer are model choices. The assumption most easily broken in a device is the clean, transparent interface. A residual oxide that passes one electron in ten, whatever its energy, would raise $\rho_c$ tenfold to about $5\times10^{-6}\ \Omega\,$cm² if electrons cross the layer without scattering. Scattering within the accumulation layer lowers this value, because it moves electrons into states trapped near the interface, which strike the oxide many times; with a mean free path of about 0.2 µm, matching the mobility used above, the result is roughly $2\times10^{-6}\ \Omega\,$cm². Damage that changes the pinning or the doping is not covered by the model. The calculated resistance is therefore an ideal ballistic value, not a prediction for a processed contact. In n-type GaAs, by contrast, metals pin the Fermi level roughly 0.8 eV below the conduction edge. Pinning then creates a barrier, so what matters is where the level is pinned. The numerical output below lists most of the values used here.

## Calculated quantities

```
T = 300 K, kT = 25.85 meV, donors = 2.0e+16 cm^-3
InAs (rough): electron mass 0.023 m0, hole mass 0.41 m0
InAs (rough): eps_r 15.0, gap 0.35 eV, affinity 4.9 eV
neutrality level above E_c (rough) = 0.15 eV
interface states = 3.0e+14 cm^-2 eV^-1
dipole layer: width 0.3 nm, eps 2.0
pinning factor S = 0.109
work function where barrier reaches 0 = 6.12 eV
metal 4.1 eV: E_c(0)-E_F pinned -0.216, ideal -0.80 eV
metal 4.6 eV: E_c(0)-E_F pinned -0.163, ideal -0.30 eV
metal 5.1 eV: E_c(0)-E_F pinned -0.110, ideal +0.20 eV
metal 5.6 eV: E_c(0)-E_F pinned -0.056, ideal +0.70 eV
bulk E_F - E_c = -0.0361 eV
pinned E_F - E_c(0), 5.1 eV metal = +0.1096 eV
band bending, accumulation = 0.146 eV
electron density at interface = 6.17e+17 cm^-3
excess sheet density, first integral = 7.080e+11 cm^-2
excess sheet density, Poisson grid = 7.081e+11 cm^-2
degenerate estimate of it = 6.46e+11 cm^-2
interface field, accumulation = 0.0854 MV/cm
half of the excess lies within 9.0 nm
doping where accumulation ends = 6.17e+17 cm^-3
barrier case: barrier 0.20 eV, band bending 0.164 eV
barrier with dipole layer but no states = 0.194 eV
depletion width = 117 nm, field = 0.0257 MV/cm
x=0 nm: E_c-E_F accum. -0.110, barrier +0.200 eV
x=5 nm: E_c-E_F accum. -0.074, barrier +0.187 eV
x=10 nm: E_c-E_F accum. -0.050, barrier +0.175 eV
x=20 nm: E_c-E_F accum. -0.020, barrier +0.153 eV
x=50 nm: E_c-E_F accum. +0.017, barrier +0.101 eV
x=100 nm: E_c-E_F accum. +0.032, barrier +0.055 eV
Richardson constant = 2.76 A/cm^2K^2
contact resistance, accumulation = 4.70e-07 ohm cm^2
contact resistance, barrier = 2.38e-04 ohm cm^2
resistance ratio = 507
one-way current: accum. 5.82e+04, barrier 1.09e+02 A/cm^2
accumulated contact drop at 1000 A/cm^2 = 0.470 mV
mobility (rough) 20000 cm2/Vs: resistivity 0.0156 ohm cm
equal bulk length: accum. 0.30 um, barrier 153 um
metal band depth for wave calculation = 7.0 eV
wave resistance, accumulation = 4.71e-07 ohm cm^2
wave resistance, barrier = 1.41e-04 ohm cm^2
wave resistance ratio = 299
barrier at 2e+18 cm^-3, wave = 3.08e-07 ohm cm^2
wave sheet excess, fixed potential = 6.03e+11 cm^-2
nonparabolic sheet excess = 8.75e+11 cm^-2
nonparabolic contact resistance = 5.24e-07 ohm cm^2
image-force lowering of barrier = 15.7 meV, current factor 1.84
interface holes: accum. 1.3e+11, barrier 2.0e+16 cm^-3
```
